# Which way does the thermal resistance move, and how far?

**Student:** I have a square silicon die of side $L$ = 2 mm and thickness $t$ = 0.4 mm. A centred square heater of side $a$ = 0.5 mm feeds a power $Q$ uniformly into the top face, and the base is held at zero temperature. What happens to the thermal resistance if I lower the conductivity, thicken the die, put a contact under it, or trim its sides? I don't see how to answer without solving each new problem.

**Lecturer:** We can bracket each answer first and solve afterwards. Assume steady Fourier conduction without volume sources. The conductivity $k>0$ is isotropic and may depend on position, but not on temperature. All surfaces other than the heater and the base are adiabatic. Measure $x$ and $y$ from the heater's centre and the depth $z$ from the top face. A subscript $s$ denotes a mean over the heater. The true temperature is $T$, the true flux is $\mathbf q_0=-k\nabla T$, and the resistance is $R=T_s/Q$.

## The two bounds

**Lecturer:** Choose any continuous, piecewise smooth trial temperature $\theta$ that vanishes on the base. Independently, choose a divergence-free trial flux $\mathbf q$ whose normal component is continuous across internal surfaces. It must carry $Q/a^2$ inward through the heater and nothing through the adiabatic faces, while its distribution over the base is free. The divergence theorem gives

$$-\int \mathbf q\cdot\nabla\theta\,dV=Q\,\theta_s. \tag{1}$$

The true fields qualify as trials, so

$$\int k|\nabla T|^2dV=\int\frac{|\mathbf q_0|^2}{k}\,dV=Q^2R.$$

Call this the energy integral.

**Student:** But guessed fields need not obey Fourier's law. Why should they tell me anything about $R$?

**Lecturer:** Because the squares of their errors cannot be negative. Expand those squares and use (1) for the cross terms:

$$0\le\int k|\nabla(\theta-T)|^2dV=\int k|\nabla\theta|^2dV-2Q\theta_s+Q^2R,$$

$$0\le\int\frac{|\mathbf q-\mathbf q_0|^2}{k}\,dV=\int\frac{|\mathbf q|^2}{k}\,dV-Q^2R.$$

Rearranged, they read

$$\frac{2\theta_s}{Q}-\frac1{Q^2}\int k|\nabla\theta|^2dV\;\le\;R\;\le\;\frac1{Q^2}\int\frac{|\mathbf q|^2}{k}\,dV. \tag{2}$$

**Student:** If my trial temperature is much too large, the left side goes negative.

**Lecturer:** Then multiply $\theta$ by a constant and maximise. The best factor is $Q\theta_s/\int k|\nabla\theta|^2dV$, which gives

$$R\ge\frac{\theta_s^2}{\int k|\nabla\theta|^2dV}. \tag{3}$$

To predict a response, we use the fields of one die as trials in another. A prime will mark the changed die, and $\Delta R=R'-R$.

## The reference die

**Student:** I want an independent calculation to check each prediction against.

**Lecturer:** Expand the heater flux in the modes $\cos(2\pi mx/L)\cos(2\pi ny/L)$ with $m,n\ge0$, which respect the adiabatic sides. The coefficients are $(Q/L^2)\,\epsilon_m\epsilon_n s_ms_n$, where

$$s_m=\frac{\sin(\pi ma/L)}{\pi ma/L},\qquad s_0=1,$$

with $\epsilon_0=1$ and $\epsilon_m=2$ otherwise. The heater mean of a mode is $s_ms_n$. In a uniform layer its amplitude is a combination of $e^{\pm\gamma z}$, with $\gamma=2\pi\sqrt{m^2+n^2}/L$.

Let $Z$ be the ratio of a mode's temperature to its downward flux. If that ratio is $Z_b$ at the bottom of a layer of thickness $h$ and conductivity $\kappa$, then at the top

$$Z=\frac{Z_b+\tanh(\gamma h)/(\kappa\gamma)}{1+\kappa\gamma Z_b\tanh(\gamma h)}. \tag{4}$$

For the uniform mode take the limit $\gamma\to0$, here and below. Averaging the top temperature over the heater gives

$$R=\frac1{L^2}\sum_{m,n}w_mw_nZ_{mn},\qquad w_m=\epsilon_ms_m^2. \tag{5}$$

The reference die has $Z_b=0$, so $Z=\tanh(\gamma t)/(k\gamma)$. For silicon take $k$ = 130 W/(m K), a compiled value from the Ioffe Institute. Keeping $m,n\le N$ with $N$ = 32 gives $R$ = 5.31 K/W.

**Student:** You have thrown away infinitely many terms.

**Lecturer:** None is negative, and we can bound their sum. For $m>N$ we have $w_m\le2L^2/(\pi am)^2$ and $Z\le L/(2\pi km)$, while Parseval's theorem gives $\sum_nw_n=L/a$. Double the result to cover $n>N$ and use $\sum_{m>N}m^{-3}\le1/(2N^2)$. The remainder is at most $L^2/(\pi^3ka^3N^2)$ = 0.0078 K/W. We keep the same $N$ in every sum below.

## First change: a poorer conductor near the surface

**Student:** Multiply the conductivity by $\lambda$ in a top layer of depth $d$. As a model, assume $\lambda$ = 0.5 and $d$ = 0.05 mm. Resistances in series add, so I expect a fractional rise of $(1/\lambda-1)\,d/t$, or 12.5%.

**Lecturer:** You have weighted the layer by its share of the thickness. The bounds weight it by its share $f$ of the reference energy integral. The old temperature and the old flux both remain admissible, since the boundary conditions have not changed. The temperature integral is multiplied by $1+(\lambda-1)f$, and the flux integral by $1+(1/\lambda-1)f$. Equations (3) and (2) then give

$$\frac1{1+(\lambda-1)f}\le\frac{R'}{R}\le1+\left(\frac1\lambda-1\right)f. \tag{6}$$

This holds for a region of any shape. If $f>0$, lowering its conductivity raises $R$, and raising its conductivity lowers $R$.

**Student:** That settles the sign, but two different expressions don't make a size.

**Lecturer:** They agree to first order in $\lambda-1$, so for a small change $\Delta R/R=-f(\lambda-1)$ to that order. They also coincide for $f=1$: changing the whole die gives $R'=R/\lambda$.

For your layer we need $f$. A reference mode with unit flux at the top has temperature amplitude $\sinh[\gamma(t-z)]/(k\gamma\cosh\gamma t)$ and downward flux amplitude $\cosh[\gamma(t-z)]/\cosh\gamma t$. By the divergence theorem, the energy integral below depth $d$ equals $\int Tq_{0z}\,dA$ over that plane. Hence

$$(1-f)R=\frac1{L^2}\sum_{m,n}w_mw_n\frac{\sinh[2\gamma(t-d)]}{2k\gamma\cosh^2\gamma t}.$$

This gives $f$ = 0.365, although the layer takes up 12.5% of the thickness. Equation (6) predicts a rise between 22.4% and 36.5%. Your estimate lies below the lower bound.

**Student:** And the calculation?

**Lecturer:** Apply (4) twice, first to the silicon of thickness $t-d$ and then to the layer. The sum (5) gives a rise of 31.8% for this model, inside the bracket.

## Second change: a thicker die

**Student:** Return to uniform silicon and add a thickness $\delta$ = 0.1 mm at the bottom, with the new base at zero temperature. The heat has more room to spread, so I say that $R$ falls.

**Lecturer:** Raise the old temperature everywhere by $Q\delta/(kL^2)$, and let it fall linearly to zero across the added slab. That is an admissible trial. Its heater mean has grown by $Q\delta/(kL^2)$ and its energy integral by $Q^2\delta/(kL^2)$. The left side of (2) therefore becomes $R+\delta/(kL^2)$, so the resistance rises.

For a ceiling, let $q_b(x,y)$ be the old flux through the old base and continue it straight down through the slab. This field is divergence-free and adds $(\delta/k)\int q_b^2\,dA$ to the flux integral. Define an effective base area $A_b$ by

$$\frac1{A_b}=\frac1{Q^2}\int q_b^2\,dA=\frac1{L^2}\sum_{m,n}\frac{w_mw_n}{\cosh^2\gamma t}.$$

The uniform mode alone contributes $1/L^2$, so $A_b\le L^2$. The two trials give

$$\frac{\delta}{kL^2}\le\Delta R\le\frac{\delta}{kA_b}. \tag{7}$$

Here $A_b$ = 1.76 mm², against a base of 4 mm². The predicted rise lies between 0.192 and 0.436 K/W.

**Student:** Which end should I believe?

**Lecturer:** Differentiate $\tanh(\gamma t)/(k\gamma)$ with respect to $t$. You get $1/(k\cosh^2\gamma t)$, so $dR/dt=1/(kA_b)$, and the ceiling is the first-order response. Evaluating (5) at thickness $t+\delta$ gives $\Delta R$ = 0.371 K/W, which is indeed nearer the ceiling than the floor.

## Third change: a contact under the base

**Student:** Restore the original thickness and insert a contact of resistance $r$ per unit area between die and sink, so that $T=rq_{0z}$ on the base. The temperature no longer vanishes there, and your proof is gone.

**Lecturer:** It needs one more term. Drop the requirement that $\theta$ vanish on the base. The left side of (1) then gains $\int\theta q_z\,dA$ over the base. Add the base integral of $(\theta-T)^2/r$ to the first square and that of $r(q_z-q_{0z})^2$ to the second. The same expansion returns (2), with $\int\theta^2\,dA/r$ added to the temperature integral and $r\int q_z^2\,dA$ added to the flux integral.

Now use the old flux unchanged, and the old temperature raised by the constant $Qr/L^2$. They give

$$\frac r{L^2}\le\Delta R\le\frac r{A_b}. \tag{8}$$

Assume a model contact with $r=\delta/k$ = 0.769 mm² K/W. Its bracket is the same as that of the added slab.

**Student:** Then the bounds cannot tell me which of the two is worse.

**Lecturer:** They can, with another trial. Take the true flux of the die with the contact and continue it straight down through the slab. The slab adds $\delta/k$ times the base integral of $q_z^2$, just what the contact added. By (2), the thickened die has a resistance no larger than the die with the contact.

To check, put $Z_b=r$ in (4). The model contact gives $\Delta R$ = 0.377 K/W, above the slab's 0.371 K/W.

**Student:** So is my argument about room to spread simply wrong?

**Lecturer:** It is wrong for an isothermal base. The floor in (7) used that premise: the old base had one temperature, so a profile depending on $z$ alone could join it continuously. With a contact the base temperature varies, and that trial is lost. Assume a much poorer model contact, $r$ = 100 mm² K/W, and add the same thickness $\delta$ above it. Equations (4) and (5) now give a change of −0.016 K/W. For that model, thickening lowers the resistance.

## Fourth change: a narrower die

**Student:** Go back to the reference die and trim its side to $L'$ = 0.6 mm, leaving the heater alone. The old flux crosses the new adiabatic walls, so you can't reuse it.

**Lecturer:** Run the argument backwards. The true flux of the trimmed die, continued by zero outside it, is admissible in the wide die. Therefore $R\le R'$, and trimming cannot lower the resistance.

For the size, build both trials by hand. Putting $\theta=t-z$ into (3) gives $R'\ge t/(kL'^2)$. For the flux, confine the heat to a truncated pyramid of side $b=a+cz$, with $c=(L'-a)/t$:

$$\mathbf q=\frac Q{b^2}\left(\frac{cx}{b},\,\frac{cy}{b},\,1\right)\quad\text{for }|x|,|y|\le\frac b2,$$

and $\mathbf q=0$ outside.

**Student:** That field jumps to zero at the sloping faces. Is it admissible?

**Lecturer:** On the face $x=b/2$ the ratio $q_x/q_z$ is $c/2$, the slope of the face, and the other faces follow by symmetry. The field is tangent to them, so its normal component is zero on both sides. Inside, the lateral derivatives contribute $2cQ/b^3$ to the divergence and the vertical derivative contributes $-2cQ/b^3$. At the top it delivers $Q/a^2$, as required.

The mean of $x^2+y^2$ over a section is $b^2/6$, so the integral of $|\mathbf q|^2$ over that section is $Q^2(1+c^2/6)/b^2$. With $\int_0^t dz/b^2=t/(aL')$ we obtain

$$\frac t{kL'^2}\le R'\le\frac{t}{kaL'}\left(1+\frac{c^2}6\right). \tag{9}$$

The bounds meet at $t/(ka^2)$ when the die is trimmed to the heater. For your width they place $R'$ between 8.55 and 10.4 K/W without any series. The sum (5), with $L'$ in place of $L$, gives 9.05 K/W.

## The four responses

**Student:** Then each calculated change should lie between a floor and a ceiling found without solving the changed problem.

**Lecturer:** Each does. The table lists $\Delta R$ relative to the reference die, in K/W.

| Change | Bounds | Floor | Series | Ceiling |
|---|---|---|---|---|
| Model top layer of lower conductivity | (6) | 1.19 | 1.69 | 1.94 |
| Die thickened by $\delta$ | (7) | 0.192 | 0.371 | 0.436 |
| Model contact with $r=\delta/k$ | (8) | 0.192 | 0.377 | 0.436 |
| Die trimmed to $L'$ | (9) | 3.23 | 3.74 | 5.05 |

All four floors are positive, so at fixed power each change raises the mean heater temperature, by $Q\,\Delta R$. The floor for trimming exceeds the ceiling for the top layer, and the floor for the top layer exceeds the common ceiling for contact and slab. Together with the comparison of contact and slab, the bounds alone rank these four changes: trimming costs most, then the top layer, then the contact, then the added thickness.